# Modal equation of a lamellar mask grating

## Statement

A lamellar grating consists of two kinds of layers with vertical walls. They have widths $a$ and $b$ and relative permittivities $\varepsilon_1$ and $\varepsilon_2$, and they alternate with the pitch $\Lambda=a+b$. The coordinate $x$ runs across the lines, $y$ along them and $z$ into the depth of the mask. Light of vacuum wavenumber $k_0=2\pi/\lambda_0$ arrives in the $x$–$z$ plane with the lateral wavenumber $k_x$. A *mode* of the grating is a nonzero field that depends on depth through the factor $e^{i\beta z}$. Its transverse wavenumbers in the two layers are

$$q_j=\sqrt{k_0^2\varepsilon_j-\beta^2},\qquad j=1,2 .$$

**Theorem.** Under the premises listed below, a mode with the depth propagation constant $\beta$ exists if and only if

$$\cos(k_x\Lambda)=D(\beta^2)\equiv\cos(q_1a)\cos(q_2b)-\frac12\left(s+\frac1s\right)\sin(q_1a)\sin(q_2b), \tag{1}$$

where

$$s=\frac{q_1}{q_2}\quad\text{for TE (electric field along the lines)},\qquad s=\frac{q_1\varepsilon_2}{q_2\varepsilon_1}\quad\text{for TM (magnetic field along the lines)}. \tag{2}$$

Where $q_1$ or $q_2$ vanishes, $D$ is understood as its limit.

**Corollaries.**

1. $D$ is an entire function of $\beta^2$, and the signs chosen for the square roots $q_j$ have no effect on it.
2. For equal permittivities the modes are the plane-wave diffraction orders.
3. At normal incidence Eq. (1) factorises into one equation for even modes and one for odd modes.
4. For TE modes, $\operatorname{Im}\beta^2/k_0^2$ is the mean of $\operatorname{Im}\varepsilon$ over a period, weighted with the squared modulus of the electric field.
5. As the pitch tends to zero, a root that stays finite tends to that of a uniform anisotropic medium, described by the means of $\varepsilon$ and of $1/\varepsilon$.

## Premises and conventions

- **Fields.** The fields are monochromatic, with the time factor $e^{-i\omega t}$ and $k_0^2=\omega^2\mu_0\varepsilon_0$. SI units are used. With this time factor an absorbing medium has $\operatorname{Im}\varepsilon>0$.
- **Media.** Both media are linear, local, isotropic and nonmagnetic. Each $\varepsilon_j$ is a finite, nonzero complex constant that includes any conduction current. There are no impressed sources and no sheet currents on the walls.
- **Geometry.** The permittivity is $\varepsilon(x)=\varepsilon_1$ for $0<x<a$ and $\varepsilon(x)=\varepsilon_2$ for $a<x<\Lambda$, continued periodically over all $x$. Within the grating it is independent of $y$ and $z$.
- **Incidence.** The plane of incidence is perpendicular to the lines, so that no field depends on $y$. A plane wave incident at the angle $\theta$ from a transparent medium of index $n$ has the real lateral wavenumber $k_x=nk_0\sin\theta$.
- **Bloch condition.** A shift by one pitch leaves the grating unchanged and multiplies the incident wave by $\xi=e^{ik_x\Lambda}$. The modes are required to acquire the same factor under this shift.
- **Direction.** Of the pair $\pm\beta$ belonging to one value of $\beta^2$, the member with $\operatorname{Im}\beta>0$ is quoted, or the nonnegative one if $\beta$ is real. The other member is the same mode reflected in $z$.

These premises are the range of validity of Eq. (1). They place no restriction on the ratio of pitch to wavelength or on the contrast between the permittivities.

## Proof

### Step 1. Separation of the polarisations

In each layer Maxwell's curl equations are

$$\nabla\times\mathbf E=i\omega\mu_0\mathbf H,\qquad \nabla\times\mathbf H=-i\omega\varepsilon_0\varepsilon\,\mathbf E .$$

The divergence equations follow from them, because the divergence of a curl vanishes and $\omega\ne0$. With $\partial_y=0$, the curl of a vector $\mathbf A$ has the components $(-\partial_zA_y,\ \partial_zA_x-\partial_xA_z,\ \partial_xA_y)$. The six component equations therefore fall into two sets that share no field component.

The TE set contains $E_y$, $H_x$ and $H_z$:

$$H_x=-\frac{\partial_zE_y}{i\omega\mu_0},\qquad H_z=\frac{\partial_xE_y}{i\omega\mu_0},\qquad \partial_zH_x-\partial_xH_z=-i\omega\varepsilon_0\varepsilon E_y. \tag{3}$$

The TM set contains $H_y$, $E_x$ and $E_z$:

$$E_x=\frac{\partial_zH_y}{i\omega\varepsilon_0\varepsilon},\qquad E_z=-\frac{\partial_xH_y}{i\omega\varepsilon_0\varepsilon},\qquad \partial_zE_x-\partial_xE_z=i\omega\mu_0H_y. \tag{4}$$

Let $U$ stand for $E_y$ in the TE case and for $H_y$ in the TM case. Inside a layer $\varepsilon$ is constant, and inserting the first two equations of either set into the third gives

$$\partial_x^2U+\partial_z^2U+k_0^2\varepsilon_jU=0 .$$

For a mode, $U=u(x)e^{i\beta z}$. With a prime denoting $d/dx$, the profile obeys

$$u''+q_j^2u=0,\qquad q_j^2=k_0^2\varepsilon_j-\beta^2. \tag{5}$$

### Step 2. Conditions at the walls

The $y$ and $z$ components of $\mathbf E$ and $\mathbf H$ are tangential to the walls and, in the absence of sheet currents, continuous across them. This must hold at every depth, which is why both layers carry the same $\beta$.

For TE, continuity of $E_y$ and $H_z$ means by Eq. (3) that $u$ and $u'$ are continuous. For TM, continuity of $H_y$ and $E_z$ means by Eq. (4) that $u$ and $u'/\varepsilon$ are continuous. Both cases are covered by the definitions

$$p_j=\begin{cases}1&\text{TE}\\ \varepsilon_j&\text{TM}\end{cases}\qquad v=\frac{u'}{p_j},\qquad g_j=\frac{q_j}{p_j}. \tag{6}$$

The wall conditions now state that $u$ and $v$ are continuous. The normal components add no condition: $H_x$ in the TE case and $\varepsilon E_x$ in the TM case are constant multiples of $\beta U$ and are continuous together with $u$. Conversely, any profile that satisfies Eq. (5) with continuous $u$ and $v$ yields a solution of Maxwell's equations through Eq. (3) or (4).

### Step 3. Transfer across one layer

In terms of $u$ and $v$, Eq. (5) is the first-order system

$$u'=p_jv,\qquad v'=-\frac{q_j^2}{p_j}\,u .$$

It is linear with constant coefficients, so the values at a point $x_0$ determine one solution throughout the layer. At a distance $d$ from that point the solution is

$$\begin{pmatrix}u\\ v\end{pmatrix}_{x_0+d}=M_j(d)\begin{pmatrix}u\\ v\end{pmatrix}_{x_0},\qquad M_j(d)=\begin{pmatrix}\cos q_jd&g_j^{-1}\sin q_jd\\ -g_j\sin q_jd&\cos q_jd\end{pmatrix}. \tag{7}$$

Indeed, $M_j(0)$ is the unit matrix, and differentiation with respect to $d$ shows that each column satisfies the system, since $q_j=p_jg_j$. For $q_j=0$ the upper right element takes its limit $p_jd$ and the lower left element is zero, which describes a profile linear in $x$. For every complex $q_j$,

$$\det M_j=\cos^2q_jd+\sin^2q_jd=1 .$$

### Step 4. Transfer across one period

The pair $(u,v)$ passes through a wall unchanged. The transfer from $x=0$ to $x=\Lambda$ is therefore the product $M=M_2(b)M_1(a)$. With the abbreviations $C_1=\cos q_1a$, $S_1=\sin q_1a$, $C_2=\cos q_2b$ and $S_2=\sin q_2b$, multiplication gives

$$M=\begin{pmatrix}C_1C_2-\dfrac{g_1}{g_2}S_1S_2&\dfrac{S_1C_2}{g_1}+\dfrac{C_1S_2}{g_2}\\[2ex] -g_1S_1C_2-g_2C_1S_2&C_1C_2-\dfrac{g_2}{g_1}S_1S_2\end{pmatrix}. \tag{8}$$

The determinant of a product is the product of the determinants, so $\det M=1$. The ratio that appears on the diagonal is

$$s=\frac{g_1}{g_2}=\frac{q_1p_2}{q_2p_1},$$

which by Eq. (6) takes the two forms given in Eq. (2). Half the sum of the diagonal elements is

$$\tfrac12\operatorname{tr}M=C_1C_2-\tfrac12\left(s+\frac1s\right)S_1S_2=D. \tag{9}$$

### Step 5. The Bloch condition

The Bloch condition requires $(u,v)$ at $x=\Lambda$ to equal $\xi$ times $(u,v)$ at $x=0$. The starting vector of a mode cannot be zero, since the field would then vanish everywhere by Eq. (7). It is thus an eigenvector of $M$ with the eigenvalue $\xi$, and

$$0=\det(M-\xi\mathbb 1)=\xi^2-\xi\operatorname{tr}M+\det M=\xi^2-2D\xi+1 .$$

Division by $2\xi$, which is nonzero, gives

$$D=\tfrac12\left(\xi+\xi^{-1}\right)=\cos(k_x\Lambda).$$

This is Eq. (1), which is therefore necessary.

Conversely, if Eq. (1) holds, the determinant vanishes and $M$ has an eigenvector with the eigenvalue $\xi$. Take this vector as $(u,v)$ at $x=0$, carry it through the period with Eq. (7), and continue the profile by $u(x+\Lambda)=\xi u(x)$. The result satisfies Eq. (5) in every layer and has continuous $u$ and $v$ at every wall, so by Step 2 it is a mode. Equation (1) is therefore also sufficient. ∎

The construction also supplies the profile. The starting vector can be taken as $(M_{12},\ \xi-M_{11})$ or, if that vanishes, as $(\xi-M_{22},\ M_{21})$. If both vanish, then $M=\xi\mathbb 1$ and two independent modes share the same $\beta$. Since $\det M=1$, this case requires $\xi=\pm1$.

## Proof of the corollaries

### 1. Independence of the square roots

The elements of Eq. (7) are built from $\cos q_jd$, $q_j^{-1}\sin q_jd$ and $q_j\sin q_jd$. Each of these is a power series in $q_j^2$ that converges everywhere, and $q_j^2$ is linear in $\beta^2$. Hence $D$ is entire in $\beta^2$ and has no branch cuts. The same value of $q_j$ is to be used in $s$ and in the sines. The apparent singularity at $q_1=0$ is removable:

$$\lim_{q_1\to0}D=\cos q_2b-\frac{p_1q_2a}{2p_2}\sin q_2b .$$

The limit at $q_2=0$ follows by exchanging the two layers, under which $D$ is symmetric.

### 2. Equal permittivities

For $\varepsilon_1=\varepsilon_2=\varepsilon$ one may take $q_1=q_2=q$, so that $s=1$ in both polarisations. The addition theorem turns Eq. (1) into $\cos k_x\Lambda=\cos q\Lambda$. Its solutions are $q=\pm(k_x+2\pi m/\Lambda)$ with integer $m$, or

$$\beta_m^2=k_0^2\varepsilon-\left(k_x+\frac{2\pi m}{\Lambda}\right)^2 .$$

These are the depth wavenumbers of the diffraction orders in a uniform medium.

### 3. Even and odd modes at normal incidence

For $k_x=0$, Eq. (1) reads $D=1$. Introduce the half-angle functions

$$\sigma_1=\sin\frac{q_1a}{2},\quad \kappa_1=\cos\frac{q_1a}{2},\quad \sigma_2=\sin\frac{q_2b}{2},\quad \kappa_2=\cos\frac{q_2b}{2}.$$

From $C_j=1-2\sigma_j^2$ and $S_j=2\sigma_j\kappa_j$ it follows that

$$D-1=-2\left[\sigma_1^2\kappa_2^2+\kappa_1^2\sigma_2^2+\left(s+\frac1s\right)\sigma_1\kappa_1\sigma_2\kappa_2\right]=-2\,G_{\mathrm e}G_{\mathrm o},$$

with

$$G_{\mathrm e}=g_1\sigma_1\kappa_2+g_2\kappa_1\sigma_2,\qquad G_{\mathrm o}=\frac{\sigma_1\kappa_2}{g_1}+\frac{\kappa_1\sigma_2}{g_2}. \tag{10}$$

Both factors are entire in $\beta^2$ by the argument of Corollary 1. To identify them, measure positions from the centres of the layers, $x_1=x-a/2$ and $x_2=x-a-b/2$. A profile that is even about these centres has the form

$$u=A\cos q_1x_1\quad\text{in layer 1},\qquad u=B\cos q_2x_2\quad\text{in layer 2}. \tag{11}$$

At the wall $x=a$, where $x_1=a/2$ and $x_2=-b/2$, continuity of $u$ and $v$ requires

$$A\kappa_1=B\kappa_2,\qquad -Ag_1\sigma_1=Bg_2\sigma_2 .$$

The other wall is the mirror image of this one and gives the same two conditions. A nonzero pair $(A,B)$ exists when the determinant vanishes, that is, when $G_{\mathrm e}=0$.

An odd profile is $Ag_1^{-1}\sin q_1x_1$ in layer 1 and $Bg_2^{-1}\sin q_2x_2$ in layer 2. Its wall conditions are $A\sigma_1/g_1=-B\sigma_2/g_2$ and $A\kappa_1=B\kappa_2$, which have a nonzero solution when $G_{\mathrm o}=0$.

### 4. Damping of TE modes

Multiply Eq. (5) by the complex conjugate $u^*$ and integrate by parts over one period. For TE the product $u^*u'$ is continuous at the walls. It also has the same value at both ends of the period, because $|\xi|=1$. The boundary terms cancel and leave

$$\beta^2\int_0^\Lambda|u|^2dx=k_0^2\int_0^\Lambda\varepsilon\,|u|^2dx-\int_0^\Lambda|u'|^2dx .$$

The last integral is real, so the imaginary part of this equation is

$$\frac{\operatorname{Im}\beta^2}{k_0^2}=\eta\operatorname{Im}\varepsilon_1+(1-\eta)\operatorname{Im}\varepsilon_2,\qquad \eta=\frac{\int_0^a|u|^2dx}{\int_0^\Lambda|u|^2dx}. \tag{12}$$

If layer 1 absorbs and layer 2 is transparent, the root $\beta^2$ thus gives directly the share $\eta$ of $\int|E_y|^2dx$ that lies in the absorber.

### 5. Vanishing pitch

Let $\Lambda\to0$ with $a/\Lambda$, $k_0$ and $k_x$ fixed and $\beta$ bounded. Denote the mean of a layer property $f$ by $\langle f\rangle=(af_1+bf_2)/\Lambda$. Expansion of the sines and cosines gives

$$D=1-\frac12\left[q_1^2a^2+q_2^2b^2+ab\left(q_1^2\frac{p_2}{p_1}+q_2^2\frac{p_1}{p_2}\right)\right]+O(\Lambda^4)=1-\frac{\Lambda^2}{2}\langle p\rangle\left\langle\frac{q^2}{p}\right\rangle+O(\Lambda^4).$$

The left side of Eq. (1) is $1-k_x^2\Lambda^2/2+O(\Lambda^4)$. In the limit, therefore, $k_x^2=\langle p\rangle\langle q^2/p\rangle$. Inserting $q_j^2$ and $p_j$ from Eqs. (5) and (6) yields

$$\beta^2_{\mathrm{TE}}=k_0^2\langle\varepsilon\rangle-k_x^2,\qquad \beta^2_{\mathrm{TM}}=\frac{1}{\langle1/\varepsilon\rangle}\left(k_0^2-\frac{k_x^2}{\langle\varepsilon\rangle}\right),$$

provided, in the TM case, that neither mean vanishes. These are the dispersion relations of a uniform medium with the permittivity $\langle\varepsilon\rangle$ for electric fields parallel to the walls and $1/\langle1/\varepsilon\rangle$ for fields normal to them.

## Numerical illustration: a model of a chrome and air grating

A mask of pitch 360 nm is lit at normal incidence with light of wavelength 193 nm. The chrome lines are represented by a model absorber with the assumed complex refractive index 0.8 + 1.6i. Its square is $\varepsilon_1$ = −1.92 + 2.56i. The air in the openings is given the assumed permittivity $\varepsilon_2$ = 1. The assumed line width is $a$ = 180 nm, which leaves $b$ = 180 nm, and the assumed absorber thickness is $h$ = 70 nm. All results below belong to this model.

A normally incident plane wave is even about the centre of a line, so the even family is evaluated. In the variable $w=\beta^2/k_0^2$ the phases across the layers are $q_1a=k_0a\sqrt{\varepsilon_1-w}$ and $q_2b=k_0b\sqrt{\varepsilon_2-w}$, with $k_0a$ = 5.86 and $k_0b$ = 5.86. Numerical minimisation of $|G_{\mathrm e}|^2$ in the complex $w$ plane locates zeros of $G_{\mathrm e}$ from Eq. (10). The table lists two of them for each polarisation, labelled A and B. Each gives $D=1$ when substituted into Eq. (1).

The amplitude of a mode falls by the factor $e$ over the depth $1/\operatorname{Im}\beta$. By Eq. (11), $|\kappa_2|$ is the ratio of $|u|$ at a wall to $|u|$ at the centre of an opening.

| Mode | $w=\beta^2/k_0^2$ | $\beta/k_0$ | $1/\operatorname{Im}\beta$ (nm) | $\lvert\kappa_2\rvert$ |
|---|---|---|---|---|
| TE A | 0.7893 + 0.0226i | 0.8885 + 0.0127i | 2410 | 0.234 |
| TE B | -0.8673 + 0.2442i | 0.1298 + 0.9403i | 32.7 | 0.696 |
| TM A | 1.1822 + 0.3122i | 1.0966 + 0.1424i | 216 | 2.29 |
| TM B | 0.2036 + 0.1746i | 0.4857 + 0.1797i | 171 | 0.919 |

In each polarisation, A is the less damped of the two listed modes. The electric field of TE A is weaker at the walls than at the centre of the opening. By Eq. (12), the share of $\int|E_y|^2dx$ inside the absorber is $\eta$ = 0.00885 for this mode, against 0.0954 for TE B. The magnetic field of TM A is stronger at the walls than at the centre, and its damping constant $\operatorname{Im}\beta$ is 11.2 times that of TE A.

Between the top and the bottom of the absorber each mode is multiplied by $e^{i\beta h}$. The modulus of this factor is 0.971 for TE A and 0.723 for TM A, and the phase accumulated by TM A exceeds that of TE A by 0.474 rad. The geometry and the permittivities are the same for both polarisations, so these differences arise from the factor $\varepsilon_2/\varepsilon_1$ in $s$, which expresses the continuity of $u'/\varepsilon$ in place of $u'$ at the walls.